# Energy Above the Hull and Chemical Potentials: Target Listed or Left Out

A metal film on silicon carbide is annealed to make an electrical contact. The metal takes up silicon and carbon, and a ternary compound may appear between film and substrate. Can that compound lower its energy by splitting into other silicides and carbides? And if it is stable, what does it cost to take a carbon atom out of it, when the cost depends on the phases around it?

Programs that process total energies answer the first question from a list of competing phases. For the second, the same list limits the chemical potential of carbon, which is then combined with a separate defect calculation. The setting discussed here is whether the compound under study, the target, belongs to that list. The choice changes the meaning of the reported energy and can make the reported chemical potentials unusable.

## The energy being minimised

Let phase $j$ have fixed composition. Its atom fractions $x_{ij}$ of the three elements $i$ form a vector $x_j$, with $\sum_i x_{ij}=1$. Its energy per atom, $e_j$, is measured from the pure elements, which are in the list with energy zero. Temperature and stress are zero for now, and interfaces are ignored.

Take one atom's worth of material with composition $b$, all $b_i>0$ and $\sum_i b_i=1$. If phase $j$ holds the fraction $f_j$ of all atoms, the lowest mixture energy is

$$V(b)=\min_f\sum_j f_je_j,\qquad \sum_j x_{ij}f_j=b_i,\qquad f_j\ge 0 .$$

Summing the element balances over $i$ gives $\sum_j f_j=1$, so this needs no separate constraint. Objective and constraints are linear in $f$: this is a linear program.

From here on let $b$ be the target's own composition. Let $e_t$ be the target's energy per atom and $V_c$ the minimum at this $b$ with the target left out. Define

$$E_d=e_t-V_c .$$

A positive $E_d$ is the energy released by decomposition. If it is negative, its size is the energy by which the target lies below the best mixture of its competitors.

Now restore the target and give it a share $\lambda$ of the atoms. The remaining $1-\lambda$ still has composition $b$, so its lowest energy is $(1-\lambda)V_c$. The total, $\lambda e_t+(1-\lambda)V_c$, is linear in $\lambda$ and is least at an end point. Hence $V=\min(e_t,V_c)$, and

$$E_{\rm hull}=e_t-V=\max(0,E_d).$$

With the target listed, every stable compound reports zero. With it left out, the signed $E_d$ also gives the margin of stability.

## Where the chemical potentials come from

Assign each element a price $\mu_i$ per atom, and let the excess of phase $j$ be

$$r_j=e_j-\mu\cdot x_j .$$

If $r_j<0$, phase $j$ costs less than its atoms are worth, and it would form. Equilibrium potentials must therefore satisfy $r_j\ge0$ for every listed phase. For any such $\mu$ and any allowed mixture, the element balance gives

$$\sum_jf_je_j-\mu\cdot b=\sum_jf_j(e_j-\mu\cdot x_j)=\sum_jf_jr_j\ge0 .$$

So $\mu\cdot b$ never exceeds a mixture energy. Maximising $\mu\cdot b$ subject to $r_j\ge0$ is the dual program. If a mixture and a set of prices give equal values, both are optimal. Since the pure elements have zero energy, their constraints read $\mu_i\le0$.

Geometrically, plot energy vertically against composition. Then $e=\mu\cdot x$ is a plane that lies above no phase energy and touches those of the phases that coexist.

The equality also decides uniqueness. At the optimum $\sum_jf_jr_j=0$ with no negative term, so every phase present has $r_j=0$. Three present phases with independent compositions give three independent equations, which fix $\mu$. With only two present, suppose some optimal $\mu$ leaves all other excesses positive. Then $\mu$ can move a little in the direction orthogonal to both composition vectors without violating anything, and it is not unique.

## An algorithm that proves its own answer

Start with the three elements. At each stage put the compositions of the current three phases in the columns of a matrix $B$, and solve

$$Bf=b,\qquad B^{T}\mu=e_B ,$$

where $e_B$ holds their energies. Compute all excesses. If one is negative, admit the phase with the most negative $r_j$.

To admit an atom share $t$ of phase $j$, solve $Bw=x_j$. The old amounts become $f-tw$, which preserves the balance because $B(f-tw)+tx_j=b$. The energy changes by

$$t(e_j-e_B\cdot w)=t(e_j-\mu\cdot Bw)=t(e_j-\mu\cdot x_j)=t\,r_j .$$

The largest allowed share is set by the phase that runs out first:

$$t=\min_{w_k>0}\frac{f_k}{w_k}.$$

Each column of $B$ sums to one, as does $x_j$, so $\sum_kw_k=1$ and at least one $w_k$ is positive. The exhausted phase leaves. Its $w_k$ is nonzero, so the new three compositions are again independent.

Suppose $b$ lies on no line through two phase compositions. Then no amount in a triple can vanish, $t>0$, and each swap strictly lowers the energy. No triple recurs. There are finitely many triples, so the search ends with all $r_j\ge0$. At that point

$$\mu\cdot b=\mu\cdot Bf=e_B\cdot f ,$$

so the dual and mixture values agree, and both are optimal.

If $b$ does lie on such a line, replace it by $b+\varepsilon d$, with $\sum_id_i=0$ and $d$ not parallel to any of these lines through $b$. Each line is then met at no more than one value of $\varepsilon$, so all sufficiently small positive $\varepsilon$ avoid them all. Some final triple serves for a sequence $\varepsilon\to0$. Its excesses do not depend on $\varepsilon$, and its amounts stay nonnegative in the limit, so it is optimal for $b$ too. The direction of this nudge will acquire a physical meaning below.

## An unstable target

Consider a model metal M with silicon and carbon, in the regime of titanium contacts on silicon carbide. The energies are round model parameters, in eV/atom: MC $-0.90$, M$_5$Si$_3$ $-0.76$, MSi $-0.75$, MSi$_2$ $-0.58$, SiC $-0.35$, M$_3$SiC$_2$ $-0.88$. The target M$_5$Si$_3$C has $-0.76$ and composition $b=(0.5556,0.3333,0.1111)$ in the order M, Si, C.

In the first swap all prices are zero and MC has the most negative excess. It needs half an atom each of M and C per atom, so the limits are $0.5556/0.5=1.1111$ and $0.1111/0.5=0.2222$. Carbon runs out first, and the energy falls by $0.2222\times0.90=0.2000$ eV/atom. The full search is:

| $V$ before | enters | excess | leaves | $t$ |
|---|---|---|---|---|
| 0.0000 | MC | −0.9000 | C | 0.2222 |
| −0.2000 | M₅Si₃ | −0.7600 | M | 0.7111 |
| −0.7404 | MSi₂ | −0.1747 | Si | 0.1429 |
| −0.7654 | MSi | −0.0671 | MSi₂ | 0.3333 |
| −0.7878 | M₃SiC₂ | −0.0300 | MC | 0.3333 |

Energies are in eV/atom. This composition lies on the line from M$_5$Si$_3$ to carbon, so the generic condition fails, but every $t$ in the table is positive and each swap still lowers the energy. MSi$_2$ enters and later leaves: the swaps are steps of a calculation, not a reaction sequence in the film.

The final phases are M$_5$Si$_3$, MSi and M$_3$SiC$_2$. Multiplying each energy by its number of atoms gives the price equations

$$5\mu_M+3\mu_{Si}=-6.08,\quad \mu_M+\mu_{Si}=-1.50,\quad 3\mu_M+\mu_{Si}+2\mu_C=-5.28 .$$

Subtracting three times the second from the first gives $2\mu_M=-1.58$. Thus $\mu_M=-0.79$, $\mu_{Si}=-0.71$, and the third equation gives $\mu_C=-1.10$ eV.

The remaining competitors confirm the result. The elements have excesses 0.79, 0.71 and 1.10 eV/atom. For MC the excess is $-0.90+(0.79+1.10)/2=0.045$, for MSi$_2$ it is $-0.58+(0.79+1.42)/3=0.157$, and for SiC it is $-0.35+(0.71+1.10)/2=0.555$. None is negative, so no listed phase can improve the mixture.

The decomposition is

$$\mathrm{M_5Si_3C}\to\tfrac12\mathrm{M_5Si_3}+\mathrm{MSi}+\tfrac12\mathrm{M_3SiC_2}.$$

The products have energy $-3.04-1.50-2.64=-7.18$ eV per target formula unit. The target has $9(-0.76)=-6.84$ eV. The difference, 0.34 eV shared by nine atoms, is

$$E_{\rm hull}=37.8\ \text{meV/atom}=3.65\ \text{kJ/mol of atoms}.$$

All three products have positive amounts, so the potentials are unique. Listing the target would change neither them nor the energy. They describe the decomposition products, however, not equilibrium with M$_5$Si$_3$C, whose excess at these prices is $+37.8$ meV/atom.

## A stable target

Now take M$_3$SiC$_2$ as the target and leave it out. Its best competing mixture holds two thirds of the atoms in MC and one third in MSi:

$$V_c=\tfrac23(-0.90)+\tfrac13(-0.75)=-0.850\ \text{eV/atom}.$$

Thus $E_d=-0.880+0.850=-0.030$ eV/atom, and the compound is stable by 30 meV/atom within this list.

Only two phases are present. A nudge towards M gives $\mu=(-0.79,-0.71,-1.01)$ eV, and the opposite nudge gives $(-1.26,-0.24,-0.54)$ eV. Both give the same energy:

$$\frac{3(-0.79)-0.71+2(-1.01)}6=\frac{3(-1.26)-0.24+2(-0.54)}6=-0.850 .$$

Yet the two values of $\mu_M$ differ by 0.47 eV. A solver that returns one of them has made an arbitrary choice.

There is a more serious fault. Any dual solution found without the target satisfies $\mu\cdot x_t=V_c$, so the target's excess is $e_t-V_c=E_d$, here $-30$ meV/atom. At these prices M$_3$SiC$_2$ would form from its surroundings. They are not its equilibrium potentials.

With the target restored, the allowed potentials obey

$$\mu\cdot x_t=e_t,\qquad \mu\cdot x_j\le e_j\quad\text{for all }j .$$

The equality leaves a plane and the inequalities cut a polygon from it. The polygon is bounded: since no potential is positive, the equality requires $\mu_i\ge e_t/x_{it}$. At each corner two other phases also have zero excess, so three phases coexist. The corners, in eV, are:

| coexisting with M₃SiC₂ | $\mu_M$ | $\mu_{Si}$ | $\mu_C$ |
|---|---|---|---|
| MC + M₅Si₃ | −0.520 | −1.160 | −1.280 |
| MC + SiC | −1.390 | −0.290 | −0.410 |
| M₅Si₃ + MSi | −0.790 | −0.710 | −1.100 |
| MSi + MSi₂ | −1.260 | −0.240 | −0.630 |
| MSi₂ + SiC | −1.357 | −0.191 | −0.509 |

A small change of composition, unless it points straight at a coexisting phase, moves the sample into one of the surrounding three-phase triangles, so such a nudge selects a corner. What looked like a device for avoiding ties is the experimental choice of metal-rich, silicon-rich or carbon-rich conditions.

The three potentials must belong to one point of the polygon, such as one row of the table. The largest values over the table are $\mu_M=-0.520$, $\mu_{Si}=-0.191$ and $\mu_C=-0.410$ eV. Combined, they would give $\mu\cdot x_t=-0.429$ eV/atom instead of $-0.880$, so they cannot hold together.

The choice matters when atoms are exchanged with the surroundings. Removing one carbon atom to a reservoir adds $\mu_C$ to the vacancy formation energy. Between the extreme corners $\mu_C$ changes from $-1.28$ to $-0.41$ eV, so that formation energy changes by 0.87 eV with the defect calculation itself held fixed. If SiC must coexist, only the edge between the two SiC corners is allowed, and $\mu_C$ lies between $-0.51$ and $-0.41$ eV. The corners are far more sensitive to energy errors than $E_d$ is: errors of up to 10 meV/atom in the compound energies can move the lowest $\mu_C$ by 0.17 eV either way and put the span anywhere from 0.63 to 1.11 eV.

## Derivatives and references

Let $b_i$ now be amounts that need not sum to one. While three phases keep positive amounts, a small change of $b$ leaves $B$, $\mu$ and the excesses unchanged. Then $V=\mu\cdot b$ and $\partial V/\partial b_i=\mu_i$.

If $\mu$ is not unique, add a small amount $h$ of element $i$. Every optimal $\mu'$ at $b$ still obeys the constraints, so $V$ rises by at least $h\mu'_i$. For small enough $h$ the new optimum uses a corner that was already optimal at $b$. The derivative on adding an element is therefore its largest allowed potential. The same argument with $-h$ shows that the derivative on removal is the smallest.

Absolute energies may replace formation energies. If element $i$ has reference energy $\mu_i^0$, then $e_j$ becomes $e_j+\mu^0\cdot x_j$. Every mixture of composition $b$, and the target itself, shifts by $\mu^0\cdot b$. Thus $E_d$ is unchanged, while the duals become $\mu_i+\mu_i^0$. The references must be subtracted before the duals are compared with the tables above.

## How much error the verdict can bear

Changing one competitor's energy slightly gives $\partial E_d/\partial e_j=-f_j$ while the same three phases remain optimal with positive amounts. For M$_5$Si$_3$C the shares are 0.444 in M$_5$Si$_3$, 0.222 in MSi and 0.333 in M$_3$SiC$_2$. An error in MC has no first-order effect.

For larger errors, suppose every compound energy may be wrong by up to $\delta$, with the elements fixed at zero. Each mixture energy moves by at most $\delta$, and so does their minimum. The target moves by at most $\delta$ as well, hence

$$|\Delta E_d|\le2\delta .$$

Bringing $E_d$ to zero therefore requires $\delta\ge37.78/2=18.9$ meV/atom, and a reversal requires more. That value just reaches zero in the worst case: lower the target and raise all its competitors. The products here are all compounds, and raising every $\mu_i$ by $\delta$ keeps the same three phases optimal. An error common to all compounds, small enough to keep the potentials negative, cancels from this $E_d$. This favours computing target and competitors at one level of theory, though errors that differ between phases remain.

A missing phase acts in one direction. Adding a phase enlarges the choice of mixtures, so $V_c$ can fall or stay, and $E_{\rm hull}$ can rise or stay. With given energies, an incomplete list yields a lower bound on the energy above the hull.

## Heat, stress and the real contact

For fixed-composition phases at a given temperature, replace $e_j$ by the free energy; the linear program keeps its form. To size the change, take three oscillators per atom with temperature scale $\theta$:

$$F=3k_BT\ln\!\left[2\sinh\!\left(\frac{\theta}{2T}\right)\right].$$

Raising $\theta=500$ K by a rough 3% changes $F$ by 3.8 meV/atom at a use temperature of 450 K and by 9.7 meV/atom at an anneal temperature of 1250 K.

Partly filled carbon sites add disorder. Half filling of $N$ sites allows $N!/[(N/2)!]^2$ arrangements, whose logarithm per site approaches $\ln2$ for large $N$. M$_5$Si$_3$C$_{0.5}$ has one such site per 8.5 atoms, so the term is $k_BT\ln2/8.5=8.8$ meV/atom at 1250 K. That phase has another composition, so this is a size, not a correction to the target's energy.

For a film under equal in-plane stresses $\sigma$, a small fractional volume change $\eta$ strains each direction by $\eta/3$. The work per atom is $2\sigma\eta v/3$, or 1.0 meV for $\sigma=1$ GPa, $\eta=0.02$ and atomic volume $v=0.012$ nm³. With Young's modulus $Y=400$ GPa and Poisson ratio $\nu=0.2$, each in-plane elastic strain is $\sigma(1-\nu)/Y$. The stored energy, $\tfrac12\cdot2\sigma\cdot\sigma(1-\nu)v/Y$, is 0.15 meV/atom. Both figures hold the stress fixed. In a film clamped to its substrate the in-plane strain $\eta/3$ itself builds a stress $Y\eta/[3(1-\nu)]=3.3$ GPa, which stores 1.7 meV/atom.

At the anneal temperature these sizes, at fixed stress, add to 19.6 meV/atom, about half of $E_{\rm hull}$; subtracting all of them would leave room for a compound-energy error of 9.1 meV/atom. The disorder term, however, cannot favour the fully filled target, which has no site disorder, and carbon taken up by the M$_5$Si$_3$ product can only lower $V_c$. The other terms add to 10.8 meV/atom. If they all favoured the target, about 27 meV/atom would remain, and a compound-energy error of about 13.5 meV/atom could remove it. This is an estimate from rough inputs, not a bound. The vibrational term follows the assumed mismatch: 6% gives 19.1 and 12% gives 37.2 meV/atom, nearly all of $E_{\rm hull}$.

In real titanium contacts, formation energies from a few tenths of an eV to about one eV per atom are the right rough size for the silicides and carbides, and anneals near 1000 °C are used. The individual model values are not titanium data, and differences of tens of meV decide the verdict. The assumption most clearly broken is fixed composition: titanium silicide of the 5:3 type can take up carbon over a range of contents, and titanium carbide exists well below one carbon per metal atom. Both extreme corners of $\mu_C$ above involve MC at fixed composition; carbon-poor MC entries add constraints, which can only narrow the 0.87 eV span. The disorder term alone is about 9 meV/atom here; the energy change with carbon content is not sized. The result for fully filled M$_5$Si$_3$C therefore does not exclude a partly filled titanium phase. Nor does a positive $E_{\rm hull}$ give a decomposition rate, which depends on diffusion and nucleation.

A zero value does not ensure survival on the substrate either. It rules out splitting at the compound's own composition, whereas silicon carbide supplies more silicon and carbon. In the model list M$_5$Si$_3$ is stable by itself, yet the reaction $2\,\mathrm{M_5Si_3}+2\,\mathrm{SiC}\to7\,\mathrm{MSi}+\mathrm{M_3SiC_2}$ releases 2.22 eV, or 111 meV per atom. To test a contact, minimise the energy at the combined composition of the film and the part of the substrate that can react with it. Once silicon carbide is left over in the result, counting more of it changes only its own amount. This gives the equilibrium end state, which a short anneal may not reach.

## Choosing the setting

To rank compounds or quote a stability margin, leave the target out and report the signed $E_d$. To obtain potentials for a stable target, list it, compute all corners, and choose the one whose coexisting phases match the growth or anneal conditions. For an unstable target the duals belong to its decomposition products; no potentials satisfy all the constraints and also make the target coexist. If a phase has a wide composition range, supply its free energy at several compositions and refine them until $V$, and the allowed potentials if they are needed, stop changing at the needed accuracy. A steady $V$ alone does not show that the potentials have settled. If such a phase is the target, keep its other compositions in the list when deciding stability, because it can split into itself at another composition plus other phases. For a stable member the margin then shrinks towards zero as the compositions are refined; for an unstable member $E_d$ stays positive. Leaving out all its entries gives only the margin against the other phases, and a negative value then does not show stability. In the model, dropping M$_5$Si$_3$, the carbon-free end of the 5:3 phase, leaves $\mathrm{M}+\tfrac52\mathrm{MSi}+\tfrac12\mathrm{M_3SiC_2}$ at $-6.39$ eV per formula unit, so M$_5$Si$_3$C would report $E_d=-50$ meV/atom although it decomposes.

The numerical output below gives the full set of prices at each swap.

## Table of computed values

```
Model formation energies, eV/atom:
  M       0.00
  Si      0.00
  C       0.00
  MC      -0.90
  M5Si3   -0.76
  MSi     -0.75
  MSi2    -0.58
  SiC     -0.35
  M3SiC2  -0.88
  M5Si3C  -0.76
Target M5Si3C, atom fractions (M,Si,C): (0.5556, 0.3333, 0.1111)
Swaps: V eV/atom; mu(M,Si,C) eV; in, excess eV/atom; out; t
 0: 0.0000; (0.0000, 0.0000, 0.0000); MC, -0.9000; C; 0.2222
 1: -0.2000; (0.0000, 0.0000, -1.8000); M5Si3, -0.7600; M; 0.7111
 2: -0.7404; (-1.2160, 0.0000, -0.5840); MSi2, -0.1747; Si; 0.1429
 3: -0.7654; (-0.9914, -0.3743, -0.8086); MSi, -0.0671; MSi2; 0.3333
 4: -0.7878; (-0.7900, -0.7100, -1.0100); M3SiC2, -0.0300; MC; 0.3333
Final V = -0.7978 eV/atom; mu(M,Si,C) = (-0.7900, -0.7100, -1.1000) eV
  M5Si3   atom share 0.4444; 0.500 f.u. per M5Si3C
  MSi     atom share 0.2222; 1.000 f.u. per M5Si3C
  M3SiC2  atom share 0.3333; 0.500 f.u. per M5Si3C
M5Si3C above hull: 37.78 meV/atom = 3.645 kJ/mol of atoms
Compound-energy error that can reach zero: 18.89 meV/atom
M3SiC2 left out: V = -0.8500 eV/atom, E_d = -30.00 meV/atom
  M-rich nudge: mu = (-0.7900, -0.7100, -1.0100) eV; shares M5Si3 0.0000, MSi 0.3333, MC 0.6667
  M-poor nudge: mu = (-1.2600, -0.2400, -0.5400) eV; shares MSi 0.3333, MSi2 0.0000, MC 0.6667
M3SiC2 restored, corners mu(M,Si,C) in eV:
  with MC + M5Si3: (-0.5200, -1.1600, -1.2800)
  with MC + SiC: (-1.3900, -0.2900, -0.4100)
  with M5Si3 + MSi: (-0.7900, -0.7100, -1.1000)
  with MSi + MSi2: (-1.2600, -0.2400, -0.6300)
  with MSi2 + SiC: (-1.3571, -0.1914, -0.5086)
Lowest mu: (-1.3900, -1.1600, -1.2800) eV; highest mu: (-0.5200, -0.1914, -0.4100) eV
Rough inputs: use 450 K, anneal 1250 K, vibration scale 500 K
  frequency mismatch 3 %, stress 1.0 GPa, Young 400 GPa
  Poisson ratio 0.2, volume 0.012 nm^3/atom, volume change 2 %
Vibrations at use temperature: 3.80 meV/atom
Vibrations at anneal temperature: 9.68 meV/atom
Half-filled carbon-site disorder, anneal: 8.78 meV/atom
Film-stress work: 1.00 meV/atom
Film elastic energy: 0.150 meV/atom
Sum of neglected sizes at anneal: 19.62 meV/atom
Energy error still allowed then: 9.08 meV/atom
```
